\section*{Recombination Zone of an Ambipolar Transistor from Matched Channel Currents, part 2}

A thin semiconducting film lies on an insulator of thickness $d$ and relative permittivity $\varepsilon_i$, with a gate at $V_G$ on the other side. The channel, of width $W$, runs from the source at $x=0$, held at potential $0$, to the drain at $x=L$, held at $V_D>0$. Electrons from the source and holes from the drain meet and recombine in a zone at $x_0$.

The algebra is in atomic units with $e=1$, so a number density is also a charge density and a voltage is also an energy. Numbers are in device units. The capacitance per area is $C=\varepsilon_i/(4\pi d)$.

The model assumes drift with constant mobilities $\mu_e$ and $\mu_h$, a gradual channel, ideal contacts and infinitely fast recombination. The thresholds $V_{Te}\ge V_{Th}$ are attributed to trapped charge. The overdrives, both positive, are $U_e=V_G-V_{Te}$ and $U_h=V_D-V_G+V_{Th}$. With $V(x)$ the channel potential, the mobile sheet densities are $n=C(U_e-V)$ for $x<x_0$ and $p=C(V-V_G+V_{Th})$ for $x>x_0$. Matching the currents of the two sides gave the zone position and the current magnitude $I$:
\begin{equation}
x_0=L\,\frac{a}{a+b},\qquad I=\frac{WC}{2L}(a+b),\qquad a=\mu_eU_e^2,\quad b=\mu_hU_h^2 .
\label{recap}
\end{equation}
At a distance $s$ from the zone the mobile density is $CU$, where $U=U_e\sqrt{s/x_0}$ on the electron side and $U=U_h\sqrt{s/(L-x_0)}$ on the hole side. At the zone the potential jumps by $V_{Te}-V_{Th}$.

The example is a transistor of the polymer F8BT with PMMA as gate insulator: $L=20\ \mu$m, $W=10\,000\ \mu$m, $d=500$ nm, $\varepsilon_i=3.5$, $\mu_e=1.0\times10^{-3}$ and $\mu_h=0.7\times10^{-3}$ cm$^2$/Vs, $V_{Te}=20$ V, $V_{Th}=-15$ V, $V_G=55$ V and $V_D=120$ V. Hence $U_e=35$ V, $U_h=50$ V, $x_0=8.2\ \mu$m, and the jump is $35$ V. A numerical relaxation of the sheet charge, with no zone assumed, confirmed this position.

\subsection*{(f) How does the gate move the zone, and how near to it does the model hold?}

At fixed $V_D$, find $dx_0/dV_G$, the gate voltage that centres the zone, and the gate voltage of least current. Then find the distance from the zone at which the gradual-channel approximation fails.

\paragraph{Solution.}
Raising $V_G$ by a small amount raises $U_e$ and lowers $U_h$ by the same amount. Therefore
\begin{equation}
\frac{da}{dV_G}=2\mu_eU_e=\frac{2a}{U_e},\qquad \frac{db}{dV_G}=-2\mu_hU_h=-\frac{2b}{U_h}.
\end{equation}
The quotient rule gives
\begin{align}
\frac{dx_0}{dV_G}&=L\,\frac{b\,(da/dV_G)-a\,(db/dV_G)}{(a+b)^2}\\
&=\frac{2L\,ab}{(a+b)^2}\left(\frac1{U_e}+\frac1{U_h}\right)
=\frac{2x_0(L-x_0)}{L}\left(\frac1{U_e}+\frac1{U_h}\right).
\label{slope}
\end{align}
The last step uses $a/(a+b)=x_0/L$ and $b/(a+b)=(L-x_0)/L$. The derivative is positive: a higher gate voltage strengthens the electron side and drives the zone towards the drain. In the example it is $0.47\ \mu$m/V, and the ambipolar range runs from $V_G=20$ to $105$ V.

The zone is central when $a=b$, that is, when $\sqrt{\mu_e}\,U_e=\sqrt{\mu_h}\,U_h$. The sum of the overdrives,
\begin{equation}
S=U_e+U_h=V_D-V_{Te}+V_{Th},
\end{equation}
does not depend on the gate. Setting $U_h=S-U_e$ gives $U_e=S\sqrt{\mu_h}/(\sqrt{\mu_e}+\sqrt{\mu_h})$. Here $S=85$ V, and the central zone requires $V_G=58.7$ V.

The current is proportional to $\mu_eU_e^2+\mu_h(S-U_e)^2$. Its derivative with respect to $U_e$ is $2\mu_eU_e-2\mu_hU_h$, and its second derivative, $2(\mu_e+\mu_h)$, is positive. The current is therefore least when $\mu_eU_e=\mu_hU_h$. In that case $a=(\mu_eU_e)U_e$ and $b=(\mu_eU_e)U_h$ share a factor, so
\begin{equation}
\frac{x_0}{L}=\frac{U_e}{U_e+U_h}=\frac{\mu_h}{\mu_e+\mu_h}.
\label{least}
\end{equation}
Within the model, and at fixed drain voltage, the position of the zone at least current thus gives the mobility ratio without knowledge of the thresholds. The least current and the central position coincide for equal mobilities. The bias of the example happens to be the point of least current: $U_e/U_h=35/50$ equals $\mu_h/\mu_e=0.7$. Accordingly $x_0/L=0.7/1.7=0.41$.

Now consider the approximation itself. It requires the field along the channel to be small compared with the field which the mobile charge produces across the insulator. The latter is $U/d$. On either side $U$ is proportional to $\sqrt s$, so the field along the channel is
\begin{equation}
\frac{dU}{ds}=\frac{U}{2s}.
\end{equation}
The two fields are equal when $U/(2s)=U/d$, which gives
\begin{equation}
s=\frac d2 .
\end{equation}
The overdrive has cancelled, and with it the mobilities, the bias and the channel length. For this smooth profile the approximation fails in a strip of width about $d$ around the zone, here $250$ nm on each side. The criterion leaves out the jump of potential between unequal thresholds. The fringing field of the $35$ V jump reaches further, and in the example the mobile density at $1\ \mu$m from the zone is still $20$ to $30\%$ below the gradual-channel value.

What this does to $x_0$ can be estimated. Suppose that a strip of width $g$ takes up the jump of potential, and that the gradual channel holds in the remaining length $L-g$. The electron region then has length $(x_0/L)(L-g)$, and the centre of the strip lies at
\begin{equation}
\frac{x_0}{L}(L-g)+\frac g2=x_0+g\left(\frac12-\frac{x_0}{L}\right).
\end{equation}
For $g=d$ the shift is $500\times(0.5-0.4118)=44$ nm, or $0.5\%$ of $x_0$. The choice $g=d$ is an assumption, since the real width depends on how traps fill inside the strip. A strip five times wider would shift the centre by $0.22\ \mu$m. The estimate also counts only the length lost to the strip. The fringing field also changes the potential and the mobile density on both sides of the strip. In the example, two-dimensional electrostatics with wide contacts in the plane of the film moves the zone towards the drain by an amount that depends on the medium on the free side of the film. The shift is about $0.15\ \mu$m if no field enters that side, $0.3\ \mu$m for air, and $0.6\ \mu$m for a medium with the permittivity of the insulator, all well above the $44$ nm. More than half of this shift remains for equal thresholds. In the same three cases the current exceeds the value of (\ref{recap}) by about $7\%$, $14\%$ and $27\%$.

The estimate supposes that both regions are much longer than $d$. The gate sweep shows where this ends. Equation (\ref{recap}) gives $x_0=17.8\ \mu$m at $V_G=80$ V, which leaves $2.2\ \mu$m for the holes. At $V_G=30$ V it gives $0.5\ \mu$m, which is no longer than the insulator is thick. That value says that the zone is close to the source and no more.

\subsection*{(g) How wide is the zone if recombination is not infinitely fast?}

Let electrons and holes recombine at the Langevin rate in a layer of thickness $h$ and permittivity $\varepsilon_s$. Take equal thresholds, so that the potential has no jump. Keep the gradual channel and find how the width of the zone depends on bias and on the layer thicknesses.

\paragraph{Solution.}
In the Langevin picture a pair recombines as soon as its mutual attraction has drawn it together. At separation $r$ the field of one charge is $1/(\varepsilon_sr^2)$, and the pair approaches with speed $(\mu_e+\mu_h)/(\varepsilon_sr^2)$. Multiplying by the area $4\pi r^2$ gives the rate coefficient $4\pi(\mu_e+\mu_h)/\varepsilon_s$, in which $r$ has cancelled. The volume densities are $n/h$ and $p/h$. Multiplying their product by the coefficient, and by $h$ to obtain a rate per area,
\begin{equation}
R=\frac{4\pi(\mu_e+\mu_h)}{\varepsilon_s h}\,np .
\end{equation}

Let $E=dV/dx$. Electrons move towards the drain with flux $\mu_enE$, which falls by recombination. Holes move towards the source with flux $\mu_hpE$, which therefore grows with $x$:
\begin{equation}
\frac{d}{dx}(\mu_enE)=-R,\qquad \frac{d}{dx}(\mu_hpE)=R .
\end{equation}
The sum of the fluxes is $I/W$, a constant. Write $n=CN$ and $p=CP$, so that $N$ and $P$ are voltages, and divide by $C$. The rate becomes
\begin{equation}
\frac RC=\kappa(\mu_e+\mu_h)NP,\qquad
\kappa=\frac{4\pi C}{\varepsilon_sh}=\frac{\varepsilon_i}{\varepsilon_s\,d\,h},
\end{equation}
where $C=\varepsilon_i/(4\pi d)$ has been inserted. The complete set of equations is
\begin{align}
\mu_e\frac{d(NE)}{dx}&=-\kappa(\mu_e+\mu_h)NP, &
\mu_h\frac{d(PE)}{dx}&=\kappa(\mu_e+\mu_h)NP,\label{set1}\\
E&=-\frac{d(N-P)}{dx}.&&\label{set2}
\end{align}
The last equation states that the net mobile charge follows the channel potential: as $V$ rises, $N-P$ falls by the same amount.

The width follows from scaling. Measure distance in units of $\kappa^{-1/2}$ by setting $x=\kappa^{-1/2}\xi$, and write $N=A\tilde N$ and $P=A\tilde P$ with a constant voltage $A$. Equation (\ref{set2}) then gives $E=A\kappa^{1/2}\tilde E$. The left-hand sides of (\ref{set1}) acquire the factor $A\cdot A\kappa^{1/2}\cdot\kappa^{1/2}=\kappa A^2$. The right-hand sides acquire the same factor, so both $\kappa$ and $A$ drop out. The current fixes $A$, since $I/(WC)$ scales as $A^2\kappa^{1/2}$. If the contacts are many zone widths away, the remaining conditions are that holes die out on the electron side and electrons on the hole side, and these contain no scale. The solution in terms of $\xi$ then depends on the mobility ratio alone, and the width is
\begin{equation}
w=c\,\kappa^{-1/2}=c\,\sqrt{\frac{\varepsilon_s\,d\,h}{\varepsilon_i}},
\label{width}
\end{equation}
with a number $c$ set by $\mu_h/\mu_e$. The bias has disappeared. A larger current raises the field and the carrier densities in the zone by the same factor. The carriers drift faster but live for a shorter time, and the two effects cancel in the width.

For $h=3$ nm and $\varepsilon_s=3.0$ the unit of length is $\sqrt{3.0\times500\times3/3.5}=36$ nm. Numerical solution of the equations, with the overdrives kept at $35$ and $50$ V, gives a root-mean-square width of $27$ nm, so $c=0.75$. Moving $20$ V from $U_h$ to $U_e$, which corresponds to $V_G=75$ V, leaves the width at $27$ nm. A rate $100$ times smaller gives $270$ nm, and one $100$ times larger gives $2.7$ nm, as (\ref{width}) requires. The mean position of recombination differs from $x_0$ by $8$ nm at the Langevin rate. These results test the assumption of infinitely fast recombination: as the rate grows, the zone closes up on the point found by matching.

The width of $27$ nm should not be taken as the width of the zone in a device. It is much smaller than the $500$ nm strip in which the gradual channel has already failed. The rate used here also assumes that carriers are captured from all directions in space. In the zone the field $E$ is about $50$ V/$\mu$m, far stronger than the attraction between carriers tens of nanometres apart. A drifting carrier is then captured only if its path is aimed to pass within a distance $b$ of an opposite charge. The Langevin coefficient corresponds to $\pi b^2E=4\pi/\varepsilon_s$, so $b=2/\sqrt{\varepsilon_sE}$, which is about $6$ nm. This exceeds the layer thickness of $3$ nm, so capture takes place nearly in a plane, over a width $2b$ instead of an area $\pi b^2$. The rate is then smaller by $\pi b/(2h)$, a factor of $3$ to $4$, which would widen the zone to roughly $50$ nm. Since $b$ depends on the field, this width is no longer independent of bias: with overdrives of $15$ and $20$ V it is about $70$ nm. What the calculation does show is that, within the gradual-channel model with equal thresholds, the finite Langevin rate is a minor correction to the position.

\subsection*{(h) Which neglected effects move the zone most?}

For the example, estimate the shifts caused by diffusion, density-dependent mobility, voltage loss at a contact and temperature, each taken alone. Check also the fields and the carrier density.

\paragraph{Solution.}
\textit{Diffusion.} For non-degenerate carriers the diffusion coefficient is $\mu_eT$, with the temperature $T$ in energy units. The electron flux is $\mu_e(n\,dV/dx-T\,dn/dx)$. Since $n=C(U_e-V)$, we have $dn/dx=-C\,dV/dx$, and the flux becomes $\mu_eC(U_e-V+T)\,dV/dx$. Integration over the electron region replaces $U_e^2/2$ by $U_e^2/2+TU_e$, and the hole side changes in the same way. At $300$ K the thermal voltage is $26$ mV, against overdrives of tens of volts. The zone shifts by $2$ nm.

\textit{Density-dependent mobility.} In a disordered film the first carriers fill the deepest states, and later ones move more easily. Let both mobilities vary as $(U/U_r)^\beta$, with the stated values holding at $U_r=42.5$ V. The integral of $U\,U^\beta$ is $U^{2+\beta}/(2+\beta)$, and the common factors cancel:
\begin{equation}
x_0=L\,\frac{\mu_eU_e^{2+\beta}}{\mu_eU_e^{2+\beta}+\mu_hU_h^{2+\beta}} .
\end{equation}
The side with the larger overdrive gains. For an assumed $\beta=0.6$ the zone moves $1.0\ \mu$m towards the source, which is $12\%$ of $x_0$.

\textit{Contact loss.} If $5$ V is lost at the electron contact, the channel starts at $5$ V and the electron overdrive is $30$ V. Then $\mu_eU_e^2=0.90$ cm$^2$\,V/s and $x_0=20\times0.90/2.65=6.8\ \mu$m, a shift of $1.4\ \mu$m towards the source. An electron threshold higher by $5$ V at the same $V_G$ and $V_D$ lowers $U_e$ equally and has the same effect.

\textit{Temperature.} A common thermal activation of both mobilities cancels from $x_0$, but a difference does not. If the hole mobility has the larger activation energy by an assumed $0.05$ eV, heating from $300$ to $330$ K moves the zone $0.8\ \mu$m towards the source.

\textit{Fields and density.} The largest voltage across the insulator is $65$ V, at the drain, and gives $1.3$ MV/cm. Breakdown of a good polymer insulator is roughly a few MV/cm, so the margin is modest. If the $35$ V jump spreads over a length $d$, the field along the film is $0.7$ MV/cm. An electron would then have to tunnel $36$ nm to cross a gap of about $2.5$ eV, which is far beyond the reach of direct tunnelling. The largest hole density is $1.9\times10^{12}$ cm$^{-2}$. In a $3$ nm layer with an assumed $10^{21}$ sites per cm$^3$ the mobile holes fill $0.6\%$ of the sites, or $0.8\%$ with the trapped holes included, so the layer is far from full. The low-energy tail of the states may still be filled, and this is what the density-dependent mobility describes.

\textit{The real device.} Light-emitting transistors of F8BT with a PMMA gate insulator exist, and the gate moves their emission line along the channel. Mobilities near $10^{-3}$ cm$^2$/Vs, thresholds of some tens of volts and channels of some tens of micrometres are rough typical values, so the example lies in the right regime without describing a particular device. The assumptions most open to doubt are constant mobility and ideal contacts. By the estimates above, each can move the zone by $1$ to $1.5\ \mu$m, while diffusion and the Langevin rate each move it by less than $0.05\ \mu$m. The fringing field lies in between, with a shift of about $0.15$ to $0.6\ \mu$m, depending on the medium on the free side of the film. The thresholds also matter, because trapped charge can change during operation: by the electron part of (\ref{slope}), a rise of $1$ V in $V_{Te}$ moves the zone by $0.28\ \mu$m towards the source. With the sizes assumed here, constant mobility or ideal contacts alone thus leave the matched position uncertain by 1 to 1.5 $\mu$m, and several effects of the same sign can add up to more. Measuring mobilities, thresholds and contact losses on the same sample would reduce this uncertainty. Most of the values behind these estimates are listed in the numerical output.

\section*{Computed results}
\begin{verbatim}
Channel length L = 20.0 um, width W = 10000 um
Insulator thickness d = 500 nm, permittivity = 3.5
Carrier layer h = 3 nm, polymer permittivity = 3.0
Mobilities: electron 1.0e-03, hole 7.0e-04 cm2/Vs
Thresholds: electron 20 V, hole -15 V
Gate voltage = 55 V, drain voltage = 120 V
Overdrives: Ue = 35 V, Uh = 50 V
mu_e Ue^2 = 1.2250, mu_h Uh^2 = 1.7500 cm2 V/s
Zone position x0 = 8.235 um = 82353 angstrom
Zone position x0/L = 0.4118
Zone from charge relaxation = 8.20 um, cell 0.10 um
Largest voltage error of relaxation: 1.82 V (50 cells), 0.41 V (200 cells)
Capacitance = 6.198 nF/cm2 = 2.9477e-05 atomic units
Current = 4.610 uA = 6.9595e-04 atomic units
Potential at x0/2 = 10.25 V
Potential just left of zone = 35 V, right = 70 V
Potential jump at zone = 35 V
Gate sensitivity dx0/dVG = 0.4706 um/V
Ambipolar gate range = 20 to 105 V
Zone at VG = 30 V: 0.495 um
Zone at VG = 55 V: 8.235 um
Zone at VG = 80 V: 17.833 um
Gate voltage for central zone = 58.72 V
Gate voltage of least current = 55.00 V
Zone at least current = 8.235 um
Gradual channel fails within 250 nm on each side
Centre shift for dead strip of width d = 44.1 nm
Langevin rms zone width = 26.95 nm
Same width at VG = 75 V: 26.95 nm
Rms width at 0.01 and 100 times the rate = 269.5, 2.69 nm
Langevin shift of zone centre = 7.75 nm
Thermal voltage at 300 K = 25.85 mV
Shift from diffusion = 2.14 nm
Mobility exponent = 0.6, reference overdrive = 42.5 V
Shift from density-dependent mobility = -1.014 um
Shift for 5 V lost at electron contact = -1.443 um
Extra hole activation energy = 0.05 eV
Shift on heating to 330 K = -0.837 um
Largest insulator field = 1.30 MV/cm
Field if jump spreads over d = 0.70 MV/cm
Largest hole sheet density = 1.934e+12 1/cm2
Filled fraction of 1e+21 sites/cm3 = 6.45e-03
Tunnelling distance for 2.5 eV gap = 35.7 nm
\end{verbatim}
